**Pauli rejection with momentum cells: the equilibrium it reaches**

Final-state rejection with the cell filling F_c leads to f(k) = z exp(−e/kT)(1 − F_c), with F_c = zB_c/(1 + zB_c). Here e is the electron energy, z = exp(μ/kT), and B_c is the average of exp(−e/kT) over a cell of side h. The program asserts this result against a brute-force master equation and against ensemble runs with 99 electrons in each of 600 replicas. It also asserts the leading-order laws for the occupation and energy errors, the cell-size rule, and the Maxwellian limit of coarse cells. For a gas with rough GaN channel parameters at 300 K, and with a cell corner at zero momentum, the mean energy is 6% too low at h = 0.2 nm⁻¹ and 21% too low at 0.4 nm⁻¹. In the coarser run, the occupation near zero momentum reaches 1.8, although no cell exceeds its capacity. The runs agree with the cell formula and differ from Fermi–Dirac fillings by 10 and 64 standard errors in the most biased cells.

## Program and output

```python
"""
Result under test: ensemble Monte Carlo with final-state rejection 1 - F_c,
where F_c is the filling of the momentum cell holding the final state, has
the stationary distribution
    f(k) = z exp(-e/kT) (1 - F_c),   F_c = z B_c / (1 + z B_c),
with B_c the cell average of exp(-e/kT) and z = exp(mu/kT).  It is biased
against Fermi-Dirac statistics unless the cell side h is small.
The moving electron is not counted against itself.
Units: energy eV, wavevector 1/nm, length nm.  Two-dimensional electron gas,
parabolic band e = A k^2 with A = hbar^2/(2m), spin degeneracy 2.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, ai_zeros

MASS = 0.2                      # rough GaN electron mass, free-electron masses
A = sc.hbar**2 / (2 * MASS * sc.m_e) / sc.e * 1e18
KB = sc.k / sc.e
KT = KB * 300.0
K_EDGE = 1.6                    # momentum square is [-K_EDGE, K_EDGE]^2
FINE = 0.1                      # side of the histogram cells
N_EL = 99
AREA = 2 * (2 * np.pi)**2 / (2 * 0.2**2)   # two states per cell of side 0.2
DENSITY = N_EL / AREA
DOS = 1 / (2 * np.pi * A)       # states per eV and nm^2, both spins
E_F = DENSITY / DOS
K_F = np.sqrt(2 * np.pi * DENSITY)


def fermi_mu(kt):
    return kt * np.log(np.expm1(E_F / kt))


def fermi_energy_mean(kt):
    mu = fermi_mu(kt)
    top = mu + 45 * kt
    val = quad(lambda e: e * expit((mu - e) / kt), 0, top,
               points=[mu], epsabs=1e-13, epsrel=1e-11, limit=200)[0]
    return val / E_F


class Cells:
    """Square cells of side h in one quadrant, with quadrature inside each."""

    def __init__(self, h, kt=KT):
        self.h, self.kt = h, kt
        n = int(np.ceil(K_EDGE / h - 1e-9))
        x, w = np.polynomial.legendre.leggauss(max(8, int(round(20 * h))))
        self.w = w / 2
        k = (np.arange(n)[:, None] + (x + 1) / 2) * h
        self.e = A * (k[:, :, None, None]**2 + k[None, None]**2)
        self.cap = 4 * 2 * h**2 / (2 * np.pi)**2   # four quadrants, two spins
        weight = np.exp(-self.e / kt)
        self.boltz = self.average(weight)
        self.e_in_cell = self.average(self.e * weight) / self.boltz

    def average(self, g):
        return np.einsum('iaj,a->ij', g @ self.w, self.w)

    def coarse(self, mu):
        return expit(mu / self.kt + np.log(self.boltz))

    def fermi(self, mu):
        return self.average(expit((mu - self.e) / self.kt))

    def solve(self, filling):
        return brentq(lambda m: self.cap * filling(m).sum() - DENSITY,
                      -1.0, 1.0, xtol=1e-14)

    def coarse_energy(self, occ):
        return self.cap * (occ * self.e_in_cell).sum() / DENSITY

    def fermi_energy(self, mu):
        f = expit((mu - self.e) / self.kt)
        return self.cap * self.average(self.e * f).sum() / DENSITY


def canonical_filling(y, capacity, number):
    """Mean fillings for weights binomial(capacity, n) y^n at fixed number."""
    y = np.asarray(y, float)
    flat = y.ravel()
    length = 2 * capacity * flat.size
    phi = (np.arange(length) + 0.5) * 2 * np.pi / length
    ye = flat * np.exp(1j * phi)[:, None]
    logs = capacity * np.log((1 + ye) / (1 + flat)).sum(axis=1)
    weight = np.exp(logs - 1j * number * phi)
    occ = (weight[:, None] * ye / (1 + ye)).sum(axis=0).real
    return (occ / weight.sum().real).reshape(y.shape)


# --- brute-force master equation of a small ensemble -----------------------
rng = np.random.default_rng(5)
levels = rng.uniform(0, 3, 6)            # energies in units of kT
home = np.array([0, 0, 1, 1, 2, 2])      # cell of each level
sym = rng.uniform(0.2, 1.0, (6, 6))
sym = sym + sym.T
rate = sym * np.exp((levels[:, None] - levels[None, :]) / 2)
configs = list(itertools.product(range(6), repeat=3))
index = {c: i for i, c in enumerate(configs)}
gen = np.zeros((len(configs), len(configs)))
for c in configs:
    for p in range(3):
        others = np.bincount(home[list(c[:p] + c[p + 1:])], minlength=3)
        for new in range(6):
            if new == c[p]:
                continue
            r = rate[c[p], new] * max(0.0, 1 - others[home[new]] / 2)
            d = c[:p] + (new,) + c[p + 1:]
            gen[index[d], index[c]] += r
            gen[index[c], index[c]] -= r
system = np.vstack([gen, np.ones(len(configs))])
rhs = np.zeros(len(configs) + 1)
rhs[-1] = 1
prob = np.linalg.lstsq(system, rhs, rcond=None)[0]
level_mean = np.zeros(6)
for c, p in zip(configs, prob):
    for j in c:
        level_mean[j] += p
bf = np.exp(-levels)
cell_b = np.bincount(home, bf) / 2
small_f = canonical_filling(cell_b, 2, 3)
level_pred = small_f[home] * bf / cell_b[home]
master_err = np.abs(level_mean - level_pred).max()
assert master_err < 1e-9

# --- one phonon energy alone leaves several equilibria ---------------------


def stationary_count(rates):
    g = rates.T - np.diag(rates.sum(axis=1))
    return len(g) - np.linalg.matrix_rank(g, tol=1e-9)


ladder_e = np.arange(12) * 3.5 / 4       # phonon energy 3.5 kT = four spacings
gap = ladder_e[:, None] - ladder_e[None, :]
ladder = np.where(np.isclose(np.abs(gap), 3.5), np.exp(gap / 2), 0.0)
smooth = expit(gap) * (1 - np.eye(12))
n_ladder = stationary_count(ladder)
n_smooth = stationary_count(ladder + 0.1 * smooth)
assert n_ladder == 4 and n_smooth == 1

# --- deterministic bias of the cell method ---------------------------------
mu_true = fermi_mu(KT)
u_true = fermi_energy_mean(KT)
step = 1e-3 * KT
heat = (fermi_energy_mean(KT + step) - fermi_energy_mean(KT - step)) / (2 * step)


def energy_law(h, kt=KT, u=u_true, c=heat):
    return -A * h**2 / 6 * (2 * u / kt - 1 - c)


table = []
for h in (0.05, 0.1, 0.2, 0.4, 0.8, 1.6):
    cells = Cells(h)
    mu_c = cells.solve(cells.coarse)
    occ = cells.coarse(mu_c)
    fd = cells.fermi(mu_true)
    assert abs(cells.cap * fd.sum() / DENSITY - 1) < 1e-5
    assert (cells.coarse(mu_true) - fd).min() > -1e-7
    assert mu_c < mu_true
    table.append((h, mu_c - mu_true, cells.coarse_energy(occ),
                  np.abs(occ - fd).max(), occ[0, 0] / cells.boltz[0, 0]))
energies = [row[2] for row in table]
assert all(a > b for a, b in zip([u_true] + energies, energies))
assert abs(energies[-1] / KT - 1) < 1e-4     # coarse limit is Maxwellian

ratios = []
for h in (0.05, 0.025):
    cells = Cells(h)
    shift = (cells.coarse_energy(cells.coarse(cells.solve(cells.coarse)))
             - cells.fermi_energy(cells.solve(cells.fermi)))
    ratios.append(shift / energy_law(h))
law_limit = (4 * ratios[1] - ratios[0]) / 3
assert abs(law_limit - 1) < 5e-3

fd = cells.fermi(mu_true)                     # cells of side 0.025
variance = cells.average(cells.e**2) - cells.average(cells.e)**2
local_law = fd**2 * (1 - fd) * variance / KT**2
excess = cells.coarse(mu_true) - fd
local_err = np.abs(excess - local_law).max() / excess.max()
assert local_err < 0.05

HV_F = 2 * A * K_F                            # hbar v_F in eV nm
DELTA = 0.01
h_rule = 9 * np.sqrt(DELTA) * KT / HV_F
cells = Cells(h_rule)
rule_excess = (cells.coarse(mu_true) - cells.fermi(mu_true)).max()
assert 0.75 < rule_excess / DELTA <= 1.0

# --- the ensemble Monte Carlo itself ---------------------------------------
REPLICAS, BURN, SWEEPS, EVERY = 600, 150, 390, 6


def simulate(h, seed):
    """Occupation of fine cells (one quadrant) and mean energy per replica."""
    rng = np.random.default_rng(seed)
    nf = int(round(2 * K_EDGE / FINE))
    nc = int(round(2 * K_EDGE / h))
    merge = nf // nc
    cap = int(round(2 * AREA * h**2 / (2 * np.pi)**2))

    def describe(kx, ky):
        fx = np.minimum(((kx + K_EDGE) / FINE).astype(np.int64), nf - 1)
        fy = np.minimum(((ky + K_EDGE) / FINE).astype(np.int64), nf - 1)
        cell = (fx // merge) * nc + fy // merge
        return fx * nf + fy, cell, np.exp(-A * (kx**2 + ky**2) / KT)

    centre = (np.arange(nc) + 0.5) * h - K_EDGE
    order = np.argsort(np.add.outer(centre**2, centre**2).ravel(),
                       kind='stable')
    start = np.repeat(order, cap)[:N_EL]      # cold start: lowest cells full
    shape = (REPLICAS, N_EL)
    row = np.arange(REPLICAS)
    fine, cell, boltz = describe(
        (start // nc + rng.random(shape)) * h - K_EDGE,
        (start % nc + rng.random(shape)) * h - K_EDGE)
    fine = (fine + row[:, None] * nf**2).ravel()
    cell = (cell + row[:, None] * nc**2).ravel()
    boltz = boltz.ravel()
    fine_row = np.repeat(row, N_EL) * nf**2
    free = cap - np.bincount(cell, minlength=REPLICAS * nc**2)
    hist = np.zeros(REPLICAS * nf**2)
    energy = np.zeros(REPLICAS)
    samples = 0
    block = (N_EL, REPLICAS)
    for sweep in range(1, SWEEPS + 1):
        # channel 1: any momentum transfer, one electron per replica at a time
        slots = rng.integers(N_EL, size=block) + row * N_EL
        f_new, c_new, b_new = describe(rng.uniform(-K_EDGE, K_EDGE, block),
                                       rng.uniform(-K_EDGE, K_EDGE, block))
        f_new += row * nf**2
        c_new += row * nc**2
        u = rng.random(block) * cap
        u_up = u / b_new
        for s in range(N_EL):
            slot, target = slots[s], c_new[s]
            # an electron staying in its cell does not block itself
            room = free[target] + (cell[slot] == target)
            ok = np.flatnonzero(u[s] + u_up[s] * boltz[slot] < room)
            moved, dest = slot[ok], target[ok]
            free[cell[moved]] += 1
            free[dest] -= 1
            cell[moved] = dest
            fine[moved] = f_new[s][ok]
            boltz[moved] = b_new[s][ok]
        # channel 2: small transfer inside the cell.  Cell counts, and so the
        # blocking factors, do not change: all electrons may attempt at once.
        own = cell % nc**2
        f_in, _, b_in = describe((own // nc + rng.random(own.size)) * h - K_EDGE,
                                 (own % nc + rng.random(own.size)) * h - K_EDGE)
        accept = (rng.random(own.size) * cap
                  < np.minimum(1.0, b_in / boltz) * (free[cell] + 1))
        fine = np.where(accept, f_in + fine_row, fine)
        boltz = np.where(accept, b_in, boltz)
        if sweep > BURN and sweep % EVERY == 0:
            hist += np.bincount(fine, minlength=hist.size)
            energy += -KT * np.log(boltz).reshape(shape).mean(axis=1)
            samples += 1
    g = hist.reshape(REPLICAS, nf, nf)
    m = nf // 2
    g = g[:, m:] + g[:, m - 1::-1]
    g = g[:, :, m:] + g[:, :, m - 1::-1]
    g = (g + g.transpose(0, 2, 1)) / 2
    return g / (4 * samples * cap / merge**2), energy / samples, cap, merge


def mean_error(x):
    return x.mean(axis=0), x.std(axis=0, ddof=1) / np.sqrt(len(x))


def escape_time(cells, occ):
    """Sweeps before a k=0 electron leaves its cell through channel 1."""
    part = (cells.h / (2 * K_EDGE))**2 * (1 - occ)
    part = part * cells.average(expit(-cells.e / KT))
    return 1 / (4 * part.sum() - part[0, 0])


fine_boltz = Cells(FINE).boltz
runs = []
for h, seed in ((0.2, 11), (0.4, 12)):
    occ_fine, energy, cap, merge = simulate(h, seed)
    cells = Cells(h)
    mu_c = cells.solve(cells.coarse)
    grand = cells.coarse(mu_c)
    theory = canonical_filling(np.exp(mu_c / KT) * cells.boltz, 4 * cap, N_EL)
    n = len(theory)
    occ_cell = occ_fine.reshape(REPLICAS, n, merge, n, merge).mean(axis=(2, 4))
    mc, err = mean_error(occ_cell)
    mc_f, err_f = mean_error(occ_fine)
    fine_theory = (np.kron(theory / cells.boltz, np.ones((merge, merge)))
                   * fine_boltz)
    seen, seen_f = theory > 0.02, fine_theory > 0.02
    z_cell = (np.abs(mc - theory)[seen] / err[seen]).max()
    z_fine = (np.abs(mc_f - fine_theory)[seen_f] / err_f[seen_f]).max()
    u_mc, u_err = mean_error(energy)
    u_th = cells.coarse_energy(theory)
    fd = cells.fermi(mu_true)
    worst = np.unravel_index(np.abs(theory - fd).argmax(), fd.shape)
    z_fd = abs(mc[worst] - fd[worst]) / err[worst]
    assert z_cell < 5 and z_fine < 5, (h, z_cell, z_fine)
    assert abs(u_mc - u_th) < 5 * u_err, (h, u_mc, u_th, u_err)
    assert z_fd > 8 and abs(u_mc - u_true) > 8 * u_err, (h, z_fd)
    assert mc_f[0, 0] - 5 * err_f[0, 0] > 1
    runs.append((h, cap, worst, mc[worst], err[worst], theory[worst],
                 fd[worst], z_fd, z_cell, z_fine, u_mc, u_err, u_th,
                 mc_f[0, 0], err_f[0, 0], fine_theory[0, 0],
                 np.abs(theory - grand).max(), escape_time(cells, grand)))
assert runs[0][-1] > BURN       # slow escape from a deep cell of side 0.2

# --- sizes of neglected effects --------------------------------------------
EPS_R, GAP, MOBILITY, V_HIGH = 9.0, 3.4, 0.15, 2e5   # rough GaN values, SI, eV
field = sc.e * DENSITY * 1e18 / (sc.epsilon_0 * EPS_R)       # V/m
airy = -ai_zeros(2)[0]
sub = airy * (A * (field / 2 * 1e-9)**2)**(1 / 3)
sub_gap = sub[1] - sub[0]
second = KT * np.log1p(np.exp((mu_true - sub_gap) / KT)) / E_F
alpha = (1 - MASS)**2 / GAP
nonpar = 2 * alpha * (E_F + sub[0] / 3)
coul = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9 / EPS_R       # eV nm
bohr = 2 * A / coul
r_s = 1 / (np.sqrt(np.pi * DENSITY) * bohr)
exchange = 4 * np.sqrt(2) / (3 * np.pi * r_s) * coul / bohr
broad = sc.hbar / (MASS * sc.m_e * MOBILITY / sc.e) / sc.e
k_drift = MASS * sc.m_e * V_HIGH / sc.hbar * 1e-9
kt_hot = KB * 450
hot = Cells(0.2, kt_hot)
u_hot = fermi_energy_mean(kt_hot)
hot_shift = hot.coarse_energy(hot.coarse(hot.solve(hot.coarse))) - u_hot

# --- report -----------------------------------------------------------------
print(f"mass {MASS} m_e; temperature 300 K; kT {KT*1e3:.2f} meV")
print(f"electrons {N_EL}; area {AREA:.1f} nm^2; replicas {REPLICAS}")
print(f"sweeps discarded {BURN}, total {SWEEPS}, sampled every {EVERY}")
print(f"momentum square half-side {K_EDGE} 1/nm")
print(f"sheet density {DENSITY*1e14:.4e} cm^-2")
print(f"Fermi energy at T=0 {E_F*1e3:.2f} meV; k_F {K_F:.4f} 1/nm")
print(f"hbar v_F {HV_F:.4f} eV nm; hbar^2/2m {A:.4f} eV nm^2")
print(f"Fermi-Dirac: mu {mu_true*1e3:.2f} meV, mean energy {u_true*1e3:.2f} meV")
print(f"heat coefficient c = du/d(kT) {heat:.4f}")
print(f"master equation, largest level error {master_err:.1e}")
print(f"equilibria: one phonon energy {n_ladder}, with smooth bath {n_smooth}")
print("cell theory at fixed density, cell corner at zero momentum (h in 1/nm, energies in meV):")
print("h | mu shift | mean energy | shift | h^2 law | max |dF| | f(k=0)")
for h, dmu, u, df, f0 in table:
    print(f"{h:.2f} | {dmu*1e3:.2f} | {u*1e3:.2f} | {(u-u_true)*1e3:.2f} | "
          f"{energy_law(h)*1e3:.2f} | {df:.4f} | {f0:.3f}")
print(f"energy shift / h^2 law: h=0.05 {ratios[0]:.4f}, h=0.025 {ratios[1]:.4f}")
print(f"same ratio extrapolated to h=0: {law_limit:.5f}")
print(f"local excess law at h=0.025, relative error {local_err:.4f}")
print(f"at fixed mu, cell side sufficient for a cell-average excess below {DELTA}: {h_rule:.4f} 1/nm")
print(f"largest excess found at that side, fixed mu: {rule_excess:.5f}")
for (h, cap, w, m, e, t, f, zf, zc, zs, um, ue, ut, p, pe, pt, cg, te) in runs:
    print(f"Monte Carlo h={h} 1/nm, states per cell {cap}")
    print(f"  most biased cell starts at k=({w[0]*h:.1f},{w[1]*h:.1f}) 1/nm")
    print(f"  filling {m:.4f} +- {e:.4f}; theory {t:.4f}; Fermi-Dirac {f:.4f}")
    print(f"  distance from Fermi-Dirac {zf:.1f} standard errors")
    print(f"  worst misfit to theory: cells {zc:.2f}, sub-cells {zs:.2f} s.e.")
    print(f"  mean energy {um*1e3:.2f} +- {ue*1e3:.2f}; theory {ut*1e3:.2f} meV")
    print(f"  innermost 0.1 sub-cell {p:.3f} +- {pe:.3f}; theory {pt:.3f}")
    print(f"  largest canonical minus grand-canonical filling {cg:.5f}")
    print(f"  escape time from the cell at k=0, channel 1: {te:.0f} sweeps")
print(f"rough inputs: eps_r {EPS_R}, gap {GAP} eV, mobility {MOBILITY*1e4:.0f} cm2/Vs")
print(f"interface field {field*1e-8:.2f} MV/cm; subband gap in an endless triangular well {sub_gap*1e3:.0f} meV")
print(f"second subband share in that well (too low for a real channel) {second*100:.2f} %")
print(f"nonparabolic change of density of states at the Fermi energy, same well {nonpar*100:.1f} %")
print(f"r_s {r_s:.2f}; strict-2D exchange per electron, magnitude at zero temperature {exchange*1e3:.0f} meV")
print(f"momentum-relaxation hbar/tau (not the level broadening) {broad*1e3:.1f} meV")
print(f"drift wavevector at {V_HIGH*100:.0e} cm/s: {k_drift:.3f} 1/nm")
print(f"450 K, h=0.2: energy {u_hot*1e3:.2f} meV, shift {hot_shift*1e3:.2f} meV")
print("finished without a failed check")
```

Printed output:

```
mass 0.2 m_e; temperature 300 K; kT 25.85 meV
electrons 99; area 987.0 nm^2; replicas 600
sweeps discarded 150, total 390, sampled every 6
momentum square half-side 1.6 1/nm
sheet density 1.0031e+13 cm^-2
Fermi energy at T=0 120.06 meV; k_F 0.7939 1/nm
hbar v_F 0.3025 eV nm; hbar^2/2m 0.1905 eV nm^2
Fermi-Dirac: mu 119.81 meV, mean energy 68.88 meV
heat coefficient c = du/d(kT) 0.6398
master equation, largest level error 6.7e-16
equilibria: one phonon energy 4, with smooth bath 1
cell theory at fixed density, cell corner at zero momentum (h in 1/nm, energies in meV):
h | mu shift | mean energy | shift | h^2 law | max |dF| | f(k=0)
0.05 | -0.29 | 68.59 | -0.29 | -0.29 | 0.0011 | 1.002
0.10 | -1.15 | 67.74 | -1.14 | -1.17 | 0.0042 | 1.039
0.20 | -4.38 | 64.60 | -4.28 | -4.69 | 0.0152 | 1.191
0.40 | -15.07 | 54.39 | -14.50 | -18.74 | 0.0349 | 1.895
0.80 | -43.57 | 27.60 | -41.28 | -74.97 | 0.0428 | 4.583
1.60 | -74.56 | 25.85 | -43.03 | -299.87 | 0.0000 | 4.644
energy shift / h^2 law: h=0.05 0.9939, h=0.025 0.9985
same ratio extrapolated to h=0: 0.99999
local excess law at h=0.025, relative error 0.0015
at fixed mu, cell side sufficient for a cell-average excess below 0.01: 0.0769 1/nm
largest excess found at that side, fixed mu: 0.00874
Monte Carlo h=0.2 1/nm, states per cell 2
  most biased cell starts at k=(0.4,0.4) 1/nm
  filling 0.7175 +- 0.0020; theory 0.7144; Fermi-Dirac 0.6971
  distance from Fermi-Dirac 10.1 standard errors
  worst misfit to theory: cells 1.98, sub-cells 2.53 s.e.
  mean energy 64.47 +- 0.03; theory 64.48 meV
  innermost 0.1 sub-cell 1.132 +- 0.004; theory 1.135
  largest canonical minus grand-canonical filling 0.00217
  escape time from the cell at k=0, channel 1: 537 sweeps
Monte Carlo h=0.4 1/nm, states per cell 8
  most biased cell starts at k=(0.4,0.0) 1/nm
  filling 0.8064 +- 0.0006; theory 0.8061; Fermi-Dirac 0.7693
  distance from Fermi-Dirac 64.5 standard errors
  worst misfit to theory: cells 0.44, sub-cells 2.10 s.e.
  mean energy 54.24 +- 0.04; theory 54.26 meV
  innermost 0.1 sub-cell 1.807 +- 0.012; theory 1.806
  largest canonical minus grand-canonical filling 0.00194
  escape time from the cell at k=0, channel 1: 385 sweeps
rough inputs: eps_r 9.0, gap 3.4 eV, mobility 1500 cm2/Vs
interface field 2.02 MV/cm; subband gap in an endless triangular well 218 meV
second subband share in that well (too low for a real channel) 0.47 %
nonparabolic change of density of states at the Fermi energy, same well 8.2 %
r_s 0.75; strict-2D exchange per electron, magnitude at zero temperature 54 meV
momentum-relaxation hbar/tau (not the level broadening) 3.9 meV
drift wavevector at 2e+07 cm/s: 0.346 1/nm
450 K, h=0.2: energy 78.27 meV, shift -2.70 meV
finished without a failed check
```
